**Growth chance of a ferroelectric nucleus at its critical size**

For a disc-shaped nucleus with edge attachment and a high barrier, the growth chance is $q(r)=\Phi((r-r^*)/s)$, which equals one half at the top. Here $r$ is the radius, $r^*$ the critical radius, $\Phi$ the cumulative normal distribution, and $s=r^*/\sqrt{2W^*/kT}$, with $W^*$ the barrier and $kT$ the thermal energy. The program asserts that this formula agrees with a linear solution of the discrete cell-by-cell chain and with simulated diffusive paths, within stated tolerances. It also asserts the first-order shifts for asymmetric cases, the effect of inertia on an inverted parabola, and the logarithmic coefficient of the edge-charge energy. For an illustrative case with roughly the polarization and cell size of barium titanate, the output gives $r^*=9.63$ nm, $W^*=0.756$ eV and a chain growth chance of 0.4996 at the top. The assumed edge energy is not representative of real barium titanate crystals: it makes the barrier at this field far higher than their measured activation fields imply. A 99% growth chance requires a radius of 12.56 nm. With the total edge energy held fixed at a radius of 9.63 nm, including a rough edge-charge energy moves the critical radius to 10.8 nm for a permittivity of 447, and the chance at the new top is 0.502. For a permittivity of 100 the formula gives 16.9 nm and 0.505, but this case does not describe a physical nucleus: with a one-cell cutoff, the charge energy alone would exceed the fixed total, leaving a negative short-range edge energy.

## Program and output

```python
"""
Result under test: a ferroelectric nucleus at the top of its barrier has a
growth chance (committor) near 1/2 when its size moves diffusively.
Disc on a 180-degree wall: W(r) = 2*pi*edge*r - pi*gain*r^2,
gain = 2*P*E*a, critical radius = edge/gain.
With edge attachment, growth chance = Phi((r - critical radius)/s),
s = critical radius / sqrt(2*barrier/kT), Phi = normal distribution function.
P: polarization, E: field, a: cell edge, edge: free energy per edge length.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri

rng = np.random.default_rng(7241)

# Illustrative inputs: polarization and cell edge roughly as in barium
# titanate; the edge energy is too high for real crystals at this field
polarization = 0.26              # C/m^2
cell = 0.4e-9                    # m
edge = 0.025 * const.e / 1e-9    # J/m
field = 2.0e6                    # V/m
temperature = 300.0              # K
kT = const.k * temperature

gain = 2 * polarization * field * cell
r_crit = edge / gain
barrier = np.pi * edge**2 / gain
B = barrier / kT
s = r_crit / np.sqrt(2 * B)
s_rel = s / r_crit
n_crit = np.pi * r_crit**2 / cell**2


def work(r):
    return 2 * np.pi * edge * r - np.pi * gain * r**2


# Barrier position and height against a direct search on the energy
r_grid = np.linspace(0, 2 * r_crit, 200001)
w_grid = work(r_grid)
top_index = np.argmax(w_grid)
assert abs(r_grid[top_index] / r_crit - 1) < 1e-4
assert abs(w_grid[top_index] / barrier - 1) < 1e-8

# Discrete chain: one cell joins or leaves, with detailed balance
edge_rate = 1e12                 # 1/s per edge cell, rough upper scale
n_end = int(4 * n_crit)
n_all = np.arange(n_end + 1)
r_all = cell * np.sqrt(n_all / np.pi)
w_all = work(r_all) / kT
r_mid = cell * np.sqrt((n_all[:-1] + 0.5) / np.pi)
up = edge_rate * 2 * np.pi * r_mid / cell
down = up * np.exp(np.diff(w_all))   # entry n is the rate n+1 -> n
up_in = up[1:]
down_in = down[:-1]
bands = np.zeros((3, n_end - 1))
bands[0, 1:] = -up_in[:-1]
bands[1] = up_in + down_in
bands[2, :-1] = -down_in[1:]
source = np.zeros(n_end - 1)
source[-1] = up_in[-1]
q_chain = np.r_[0, solve_banded((1, 1), bands, source), 1]
q_formula = ndtr((r_all - r_crit) / s)
chain_error = np.max(np.abs(q_chain - q_formula))
# A half-cell offset is the expected size of the lattice error
assert chain_error < 2e-3


def chain_chance(r):
    return np.interp(np.pi * r**2 / cell**2, n_all, q_chain)


assert abs(chain_chance(r_crit) - 0.5) < 2e-3


def simulate(z_start, count, dt=5e-4):
    """Ito paths of z=(r-r_crit)/s with mobility proportional to 1/r."""
    z = np.full(count, float(z_start))
    touched = z >= 1
    grown = collapsed = touched_collapsed = 0
    while z.size:
        x = 1 + s_rel * z
        z = z + z / x * dt
        z += np.sqrt(2 * dt / x) * rng.standard_normal(z.size)
        touched |= z >= 1
        high = z > 4
        low = z < -4
        if high.any() or low.any():
            grown += np.count_nonzero(high)
            collapsed += np.count_nonzero(low)
            touched_collapsed += np.count_nonzero(low & touched)
            keep = ~(high | low)
            z, touched = z[keep], touched[keep]
    return grown / count, touched_collapsed / max(collapsed, 1)


path_count = 12000
q_paths, return_paths = simulate(0, path_count)
q_paths_one, _ = simulate(1, 4000)
return_formula = (1 - ndtr(1)) / ndtr(1)
# Tolerances cover about four sampling errors; the return test also
# covers the small loss of crossings between time steps.
assert abs(q_paths - 0.5) < 0.02
assert abs(q_paths_one - ndtr(1)) < 0.025
assert abs(return_paths - return_formula) < 0.025


def committor(log_weight, start, low, high):
    """Normalized integral of exp(W/kT)/D, given its logarithm."""
    left = np.linspace(low, start, 20001)
    right = np.linspace(start, high, 20001)
    lw, rw = log_weight(left), log_weight(right)
    shift = max(lw.max(), rw.max())
    a_left = simpson(np.exp(lw - shift), x=left)
    a_right = simpson(np.exp(rw - shift), x=right)
    return a_left / (a_left + a_right)


def disc(x):
    return B * (2 * x - x**2)


# Moving the grown boundary must not matter for a high barrier
q_far = committor(disc, 1, 0, 3)
assert abs(q_far - 0.5) < 1e-8

# Extra powers of radius in the integrand
power_shift = -s_rel / np.sqrt(2 * np.pi)
q_power = committor(lambda x: disc(x) + np.log(x), 1, 1e-6, 3)
q_minus = committor(lambda x: disc(x) - np.log(x), 1, 1e-3, 3)
assert abs(q_power - 0.5 - power_shift) < 1e-5
assert abs(q_minus - 0.5 + power_shift) < 3e-3

# The two first-order shifts cancel for the disc in the cell number
n, c1, c2 = sp.symbols("n c1 c2", positive=True)
W_n = c1 * sp.sqrt(n) - c2 * n
D_n = sp.sqrt(n)
ratio = sp.diff(W_n, n, 3) / (-sp.diff(W_n, n, 2))
assert sp.simplify(sp.diff(D_n, n) / D_n - ratio / 3) == 0

# Constant diffusion in cell number, integrated in that coordinate
q_const = committor(lambda u: B * (2 * np.sqrt(u) - u), 1, 0, 9)
s_number = 2 * s_rel
const_formula = 0.5 - s_number * 0.5 / np.sqrt(2 * np.pi)
assert abs(q_const - const_formula) < 1e-5


# Spherical nucleus with surface attachment: asymmetric in radius
def sphere_case(height):
    value = committor(lambda x: height * (3 * x**2 - 2 * x**3), 1, 0, 2)
    width = 1 / np.sqrt(6 * height)
    third_over_second = -12 * height / (6 * height)
    formula = 0.5 - width * third_over_second / 3 / np.sqrt(2 * np.pi)
    return value, formula


q_sphere, sphere_formula = sphere_case(B)
q_high, high_formula = sphere_case(4 * B)
residual_ratio = (q_sphere - sphere_formula) / (q_high - high_formula)
assert abs(q_sphere - sphere_formula) < 1e-3
assert 6.5 < residual_ratio < 9.5   # next correction scales as width^3

# Inertial paths on an inverted parabola, in units omega=v_thermal=1
damping = 1.0
growth = -damping / 2 + np.sqrt(damping**2 / 4 + 1)
q_inertia = ndtr(np.sqrt(growth / damping))


def inertial_paths(v, dt=0.005):
    x = np.zeros_like(v)
    for _ in range(2400):
        noise = rng.standard_normal(v.size)
        v = v + (x - damping * v) * dt + np.sqrt(2 * damping * dt) * noise
        x = x + v * dt
    return np.mean(x > 0)


q_inertia_paths = inertial_paths(np.ones(10000))
q_thermal_paths = inertial_paths(rng.standard_normal(10000))
assert abs(q_inertia_paths - q_inertia) < 0.022
assert abs(q_thermal_paths - 0.5) < 0.022

# Inertia in the example, with a rough velocity damping rate
velocity_damping = 1e12          # 1/s
diffusion_n = edge_rate * 2 * np.pi * r_crit / cell
spread_n = 2 * n_crit * s_rel
growth_example = diffusion_n / spread_n**2
drift = up[1:] - down[:-1]       # entry i belongs to n=i+1
center = int(round(n_crit)) - 1
slope = (drift[center + 50] - drift[center - 50]) / 100
assert abs(slope / growth_example - 1) < 0.05
q_velocity = ndtr(np.sqrt(growth_example / velocity_damping))

# A field 5 percent higher, same nucleus radius
field_factor = 1.05
q_field = committor(lambda x: B * (2*x - field_factor*x**2), 1, 0, 3)
new_r = r_crit / field_factor
new_s = s / np.sqrt(field_factor)
assert abs(q_field - ndtr((r_crit - new_r) / new_s)) < 1e-6


# Logarithmic bound-charge energy: test its coefficient by a ring sum
def ring_sum(radius_over_cutoff, points=2000):
    angle = 2 * np.pi * np.arange(points) / points
    difference = angle[:, None] - angle[None, :]
    distance = np.sqrt(4*np.sin(difference/2)**2 + radius_over_cutoff**-2)
    c = np.cos(angle)
    return (c @ (1 / distance) @ c) * (2 * np.pi / points)**2


log_slope = (ring_sum(80) - ring_sum(40)) / np.log(2)
assert abs(log_slope / (2 * np.pi) - 1) < 0.01


def charge_case(epsilon):
    coefficient = (polarization * cell)**2 / (const.epsilon_0 * epsilon)
    K = coefficient * r_crit / kT

    def energy(x):
        return disc(x) + K * x * np.log(x)

    top = brentq(lambda x: 2*B*(1-x) + K*(np.log(x)+1), 1, 8)
    chance = committor(energy, top, 1e-6, 3 * top)
    curvature = 2 * B - K / top
    width = 1 / np.sqrt(curvature)
    formula = 0.5 + width**3 * K / top**2 / (3 * np.sqrt(2*np.pi))
    assert abs(chance - formula) < 1e-3
    return coefficient, top * r_crit, energy(top) * kT, chance


eps_a, eps_c = 2000.0, 100.0     # rough relative permittivities
eps_mean = np.sqrt(eps_a * eps_c)
charge_mean = charge_case(eps_mean)
# Formula only: here the short-range edge energy would be negative
charge_low = charge_case(eps_c)

nm = 1e-9
print(f"polarization: {polarization*100:.1f} uC/cm2")
print(f"cell edge: {cell/nm:.2f} nm")
print(f"edge energy: {edge*nm/const.e:.4f} eV/nm")
print(f"field: {field/1e8:.3f} MV/cm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT/const.e:.5f} eV")
print(f"energy gain per area: {gain*nm**2/const.e:.6f} eV/nm2")
print(f"critical radius: {r_crit/nm:.3f} nm")
print(f"barrier: {barrier/const.e:.4f} eV = {B:.2f} kT")
print(f"critical cell count: {n_crit:.1f} cells")
print(f"committor width s: {s/nm:.3f} nm; s/r*: {s_rel:.4f}")
for z in (-2, -1, 0, 1, 2):
    r = r_crit + z * s
    print(f"z={z:+d}: r={r/nm:.3f} nm, chain chance={chain_chance(r):.4f},"
          f" formula={ndtr(z):.4f}")
for chance in (0.90, 0.99):
    z = ndtri(chance)
    r = r_crit + z * s
    drop = (barrier - work(r)) / kT
    assert abs(drop - z**2 / 2) < 1e-8
    assert abs(chain_chance(r) - chance) < 2e-3
    print(f"growth chance {chance:.2f}: r={r/nm:.3f} nm,"
          f" z={z:.4f}, drop={drop:.3f} kT")
print(f"largest chain-formula difference: {chain_error:.6f}")
print(f"paths from top: {path_count}; growth fraction: {q_paths:.4f}")
print(f"path growth fraction from r*+s: {q_paths_one:.4f}")
print(f"collapsers that first reached r*+s, paths: {return_paths:.4f}")
print(f"collapsers that first reached r*+s, formula: {return_formula:.4f}")
print(f"shift per extra power of radius: {power_shift:.4f}")
print(f"chance at top, constant D in cell number: {q_const:.4f}")
print(f"chance at top, sphere at same barrier/kT: {q_sphere:.4f}")
print(f"sphere first-order formula: {sphere_formula:.4f}")
print(f"inertial test, damping/barrier frequency: {damping:.1f}")
print(f"inertial test, outward thermal speed, paths: {q_inertia_paths:.4f}")
print(f"inertial test, outward thermal speed, formula: {q_inertia:.4f}")
print(f"inertial test, thermal velocity average: {q_thermal_paths:.4f}")
print(f"rough attachment rate per edge cell: {edge_rate:.1e} 1/s")
print(f"rough velocity damping: {velocity_damping:.1e} 1/s")
print(f"example unstable growth rate: {growth_example:.3e} 1/s")
print(f"example chance at top, outward thermal speed: {q_velocity:.4f}")
print(f"field factor: {field_factor:.2f}; old-r* chance: {q_field:.4f}")
print(f"rough permittivities a, c: {eps_a:.0f}, {eps_c:.0f}")
for label, eps, case in (("mean", eps_mean, charge_mean),
                         ("low", eps_c, charge_low)):
    print(f"edge charge, {label} permittivity: {eps:.1f};"
          f" coefficient={case[0]*nm/const.e:.4f} eV/nm")
    print(f"  new r*={case[1]/nm:.3f} nm, barrier={case[2]/const.e:.4f} eV,"
          f" chance at new top={case[3]:.4f}")
print("every check passed")
```

Printed output:

```
polarization: 26.0 uC/cm2
cell edge: 0.40 nm
edge energy: 0.0250 eV/nm
field: 0.020 MV/cm
temperature: 300 K
thermal energy kT: 0.02585 eV
energy gain per area: 0.002596 eV/nm2
critical radius: 9.628 nm
barrier: 0.7562 eV = 29.25 kT
critical cell count: 1820.3 cells
committor width s: 1.259 nm; s/r*: 0.1307
z=-2: r=7.111 nm, chain chance=0.0227, formula=0.0228
z=-1: r=8.370 nm, chain chance=0.1584, formula=0.1587
z=+0: r=9.628 nm, chain chance=0.4996, formula=0.5000
z=+1: r=10.887 nm, chain chance=0.8411, formula=0.8413
z=+2: r=12.146 nm, chain chance=0.9772, formula=0.9772
growth chance 0.90: r=11.242 nm, z=1.2816, drop=0.821 kT
growth chance 0.99: r=12.557 nm, z=2.3263, drop=2.706 kT
largest chain-formula difference: 0.000438
paths from top: 12000; growth fraction: 0.4938
path growth fraction from r*+s: 0.8357
collapsers that first reached r*+s, paths: 0.1850
collapsers that first reached r*+s, formula: 0.1886
shift per extra power of radius: -0.0522
chance at top, constant D in cell number: 0.4478
chance at top, sphere at same barrier/kT: 0.5204
sphere first-order formula: 0.5201
inertial test, damping/barrier frequency: 1.0
inertial test, outward thermal speed, paths: 0.7795
inertial test, outward thermal speed, formula: 0.7841
inertial test, thermal velocity average: 0.4951
rough attachment rate per edge cell: 1.0e+12 1/s
rough velocity damping: 1.0e+12 1/s
example unstable growth rate: 6.676e+08 1/s
example chance at top, outward thermal speed: 0.5103
field factor: 1.05; old-r* chance: 0.6455
rough permittivities a, c: 2000, 100
edge charge, mean permittivity: 447.2; coefficient=0.0170 eV/nm
  new r*=10.793 nm, barrier=0.7662 eV, chance at new top=0.5018
edge charge, low permittivity: 100.0; coefficient=0.0762 eV/nm
  new r*=16.943 nm, barrier=1.0498 eV, chance at new top=0.5045
every check passed
```
